# Choosing field steps and SCF thresholds for finite-field polarizabilities: a numerical check

```python
"""Finite-field polarizabilities from a geometric ladder and Romberg steps.

Result under test: with E(F) = -sum_n p_n F^n/n!  (p1 = dipole mu,
p2 = alpha, p3 = beta, p4 = gamma) and fields F_k = 2^k F_0, the Romberg
entry in row k, column m has the leading truncation error
    (-1)^m 2^(m(m+1)) c_(m+1) F_k^(2m+2)
and noise at most delta*N/F_k^n, where delta bounds each energy error.
Near convergence, an SCF run stopped at commutator residual g (Frobenius
norm) has, to leading order, delta <= g^2/(4 lambda),
lambda = lowest eigenvalue of the singlet orbital response matrix.
Molecule: water, RHF/aug-cc-pVDZ, field along the symmetry axis.
Internal SCF work is in atomic units; tables are in eV and V/angstrom.
"""
import math
import numpy as np
import mpmath as mp
from scipy.linalg import eigh
from scipy.constants import physical_constants
from pyscf import gto, scf, ao2mo

RATIO = 2
HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10
FIELD_UNIT = HARTREE / BOHR          # V/angstrom per atomic unit of field
NAMES = {1: "mu", 2: "alpha", 3: "beta", 4: "gamma"}
UNITS = {1: "e A", 2: "e^2 A^2/eV", 3: "e^3 A^3/eV^2", 4: "e^4 A^4/eV^3"}


def romberg(order, fields, energies):
    """Columns of the table; energies are ordered 0, +fields, -fields."""
    count, x = len(fields), RATIO
    f = fields.reshape((-1,) + (1,) * (energies.ndim - 1))
    plus, minus = energies[1:count + 1], energies[count + 1:]
    even = (plus + minus) / 2 - energies[0]
    odd = (plus - minus) / 2
    if order == 1:
        column = -odd / f
    elif order == 2:
        column = -2 * even / f**2
    elif order == 3:
        column = -6 * (odd[1:] - x * odd[:-1]) / ((x**3 - x) * f[:-1]**3)
    else:
        column = -24 * (even[1:] - x**2 * even[:-1]) / (
            (x**4 - x**2) * f[:-1]**4)
    table = [column]
    while len(table[-1]) > 1:
        power = x**(2 * len(table))
        last = table[-1]
        table.append((power * last[:-1] - last[1:]) / (power - 1))
    return table


# ---- Truncation law on a two-level model, in high precision ----
mp.mp.dps = 60


def model_energy(field):
    # gap 1, transition dipole 1/2, dipole difference 1
    return (1 - field) / 2 - mp.sqrt((1 - field)**2 + field**2) / 2


series = mp.taylor(model_energy, 0, 10)


def model_error_ratio(order, column, first_field):
    """True truncation error divided by its leading-term formula."""
    x = RATIO
    fields = np.array([first_field * x**k for k in range(4)], dtype=object)
    signed = [mp.mpf(0)] + list(fields) + [-f for f in fields]
    energies = np.array([model_energy(f) for f in signed], dtype=object)
    exact = -math.factorial(order) * series[order]
    top = order + 2 * (column + 1)
    coefficient = -math.factorial(order) * series[top]
    if order > 2:
        coefficient *= mp.mpf(x**top - x**(order - 2)) / (
            x**order - x**(order - 2))
    leading = ((-1)**column * x**(column * (column + 1)) * coefficient
               * first_field**(2 * column + 2))
    return float((romberg(order, fields, energies)[column][0] - exact)
                 / leading)


for n in range(1, 5):
    for m in range(3):
        assert abs(model_error_ratio(n, m, mp.mpf("0.001")) - 1) < 0.01
model_radius = 1 / mp.sqrt(2)        # nearest branch point of the root
ratio_inside = model_error_ratio(2, 2, model_radius / 100)
ratio_outside = model_error_ratio(2, 2, model_radius / 2)
assert abs(ratio_inside - 1) < 0.05
assert abs(ratio_outside - 1) > 0.5

# ---- Water molecule and a transparent SCF solver ----
BOND, ANGLE = 0.96, 104.5
half = math.radians(ANGLE / 2)
hy, hz = BOND * math.sin(half) / BOHR, BOND * math.cos(half) / BOHR
mol = gto.M(atom=[["O", (0, 0, 0)], ["H", (0, hy, hz)], ["H", (0, -hy, hz)]],
            unit="Bohr", basis="aug-cc-pvdz", verbose=0)
overlap = mol.intor("int1e_ovlp")
bare_core = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
z_matrix = mol.intor("int1e_r")[2]
eri = mol.intor("int2e", aosym="s8")
nuclear_dipole = float(mol.atom_charges() @ mol.atom_coords()[:, 2])
nbasis, nocc = mol.nao, mol.nelectron // 2
s_values, s_vectors = np.linalg.eigh(overlap)
s_half = (s_vectors * np.sqrt(s_values)) @ s_vectors.T
s_inverse_half = (s_vectors / np.sqrt(s_values)) @ s_vectors.T


def build_fock(density, core):
    coulomb, exchange = scf.hf.dot_eri_dm(eri, density, hermi=1)
    return core + coulomb - exchange / 2


def solve_scf(field, start_fock, threshold):
    """Energy, orbitals, Fock matrix and residual at the stopping point."""
    core = bare_core + field * z_matrix
    constant = mol.energy_nuc() - field * nuclear_dipole
    trial, focks, residuals = start_fock, [], []
    for _ in range(100):
        orbitals = eigh(trial, overlap)[1]
        occupied = orbitals[:, :nocc]
        density = 2 * occupied @ occupied.T
        fock = build_fock(density, core)
        energy = 0.5 * np.sum(density * (core + fock)) + constant
        product = fock @ density @ overlap
        residual = s_inverse_half @ (product - product.T) @ s_inverse_half
        size = np.linalg.norm(residual)
        if size < threshold:
            return energy, orbitals, fock, size
        focks = (focks + [fock])[-8:]
        residuals = (residuals + [residual.ravel()])[-8:]
        norms = np.array([np.linalg.norm(r) for r in residuals])
        scaled = np.array(residuals) / norms[:, None]
        mix = np.linalg.lstsq(scaled @ scaled.T, 1 / norms, rcond=None)[0]
        mix = mix / norms
        mix /= mix.sum()
        trial = sum(c * f for c, f in zip(mix, focks))
    raise RuntimeError("SCF did not converge")


def response_matrix(orbitals, fock):
    """Real singlet orbital response matrix, virtual-occupied pairs."""
    g = ao2mo.incore.full(eri, orbitals, compact=False).reshape([nbasis] * 4)
    f = orbitals.T @ fock @ orbitals
    o, v = slice(0, nocc), slice(nocc, nbasis)
    vovo = g[v, o, v, o]
    matrix = (4 * vovo - g[v, v, o, o].transpose(0, 2, 1, 3)
              - vovo.transpose(0, 3, 2, 1))
    matrix = matrix + np.einsum("ab,ij->aibj", f[v, v], np.eye(nocc))
    matrix = matrix - np.einsum("ij,ab->aibj", f[o, o],
                                np.eye(nbasis - nocc))
    size = nocc * (nbasis - nocc)
    return matrix.reshape(size, size)


def response_alpha(run, matrix):
    orbitals = run[1]
    z = (orbitals[:, nocc:].T @ z_matrix @ orbitals[:, :nocc]).ravel()
    return 4 * z @ np.linalg.solve(matrix, z)


ladder = 0.025 * RATIO**np.arange(7)         # V/angstrom
rungs = len(ladder)
signed_fields = np.concatenate(([0.0], ladder, -ladder)) / FIELD_UNIT
guess = build_fock(scf.hf.init_guess_by_minao(mol), bare_core)
zero_fock = solve_scf(0.0, guess, 1e-9)[2]
tight = [solve_scf(f, zero_fock, 1e-9) for f in signed_fields]
tight_energy = np.array([run[0] for run in tight])
matrices = [response_matrix(run[1], run[2]) for run in tight]
lowest = min(np.linalg.eigvalsh(matrix)[0] for matrix in matrices)
assert lowest > 0

rng = np.random.default_rng(7)


def disturbed_runs(threshold):
    """Each run starts from its own irregular guess."""
    runs = []
    for field in signed_fields:
        noise = 0.02 * rng.normal(size=(nbasis, nbasis))
        start = zero_fock + s_half @ (noise + noise.T) @ s_half / 2
        runs.append(solve_scf(field, start, threshold))
    return runs


repeat = np.array([run[0] for run in disturbed_runs(1e-9)])
rounding = np.max(np.abs(repeat - tight_energy)) * HARTREE
THRESHOLDS = (1e-3, 1e-4, 1e-5)
loose_energy, delta, measured = {}, {}, {}
for g in THRESHOLDS:
    runs = disturbed_runs(g)
    loose_energy[g] = np.array([run[0] for run in runs])
    errors = loose_energy[g] - tight_energy
    residuals = np.array([run[3] for run in runs])
    assert np.all(errors > -1e-11)           # variational upper bound
    assert np.all(errors <= 1.02 * residuals**2 / (4 * lowest) + 1e-11)
    delta[g] = g**2 / (4 * lowest) * HARTREE
    measured[g] = errors.max() * HARTREE
    if g == 1e-3:                            # second-order error formula
        energy, orbitals, fock, size = runs[0]
        gradient = (orbitals[:, nocc:].T @ fock
                    @ orbitals[:, :nocc]).ravel()
        predicted = 2 * gradient @ np.linalg.solve(
            response_matrix(orbitals, fock), gradient)
        assert abs(predicted / errors[0] - 1) < 0.02
        assert abs(8 * gradient @ gradient / size**2 - 1) < 1e-6

# ---- Independent references from response theory ----
occupied = tight[0][1][:, :nocc]
au_reference = {1: nuclear_dipole - 2 * np.sum(
    occupied * (z_matrix @ occupied))}
a0, ap, aq, am, an = [response_alpha(tight[i], matrices[i]) for i in
                      (0, 3, 4, rungs + 3, rungs + 4)]
h = ladder[2] / FIELD_UNIT
au_reference[2] = a0
au_reference[3] = (8 * (ap - am) - (aq - an)) / (12 * h)
au_reference[4] = (16 * (ap + am) - (aq + an) - 30 * a0) / (12 * h**2)
to_ev = {n: HARTREE / FIELD_UNIT**n for n in NAMES}
reference = {n: au_reference[n] * to_ev[n] for n in NAMES}

# ---- Romberg tables, noise weights and selection ----
MAIN = 1e-4
clean = (tight_energy - tight_energy[0]) * HARTREE
noisy = (loose_energy[MAIN] - tight_energy[0]) * HARTREE
clean_table = {n: romberg(n, ladder, clean) for n in NAMES}
noisy_table = {n: romberg(n, ladder, noisy) for n in NAMES}
weights = {n: [np.abs(w).sum(axis=1) for w in
               romberg(n, ladder, np.eye(2 * rungs + 1))] for n in NAMES}
first_noise = [weights[n][0][0] * ladder[0]**n for n in NAMES]
assert np.allclose(first_noise, [1, 4, 3, 16])


def select(table, weight, noise):
    """Smallest estimated error: (estimate, value, row, column)."""
    return min((abs(table[m][k] - table[m - 1][k + 1]) + noise * weight[m][k],
                table[m][k], k, m)
               for m in range(1, len(table)) for k in range(len(table[m])))


best_clean = {n: select(clean_table[n], weights[n], rounding) for n in NAMES}
best_noisy = {n: select(noisy_table[n], weights[n], delta[MAIN])
              for n in NAMES}
for n, accuracy in zip(NAMES, (1e-6, 1e-5, 2e-3, 5e-3)):
    assert abs(best_clean[n][1] / reference[n] - 1) < accuracy
    assert (abs(best_noisy[n][1] - reference[n])
            <= best_noisy[n][0] + 2e-4 * abs(reference[n]))
for n in (2, 3, 4):                          # noise grows at small fields
    difference = np.abs(noisy_table[n][0] - clean_table[n][0])
    assert difference[0] > 10 * difference[-1]
column_errors = [abs(clean_table[2][m][4] - reference[2]) for m in range(3)]
assert column_errors[0] > column_errors[1] > column_errors[2]
raw = clean_table[2][0]
slope = (raw[4] - raw[3]) / (ladder[4]**2 - ladder[3]**2)
assert abs(slope / (reference[4] / 12) - 1) < 0.05

# ---- Field windows ----
# Each upper edge assumes a single-power truncation error; edges beyond the
# fields used to fit it are extrapolations and can be too high.
RELATIVE = {2: 0.01, 3: 0.05, 4: 0.10}
windows = []
for n in (2, 3, 4):
    tolerance = RELATIVE[n] * abs(reference[n])
    for m in (0, 1):
        q, column = 2 * m + 2, clean_table[n][m]
        noise_factor = weights[n][m][0] * ladder[0]**n
        truncation = max(abs(column[k] - column[k + 1])
                         / (ladder[k]**q * (RATIO**q - 1))
                         for k in range(3, len(column) - 1))
        noise = delta[MAIN] * noise_factor
        low = (2 * noise / tolerance)**(1 / n)
        high = (tolerance / (2 * truncation))**(1 / q)
        best = (n * noise / (q * truncation))**(1 / (n + q))
        grid = np.geomspace(best / 10, best * 10, 20001)
        total = noise / grid**n + truncation * grid**q
        assert abs(grid[np.argmin(total)] / best - 1) < 1e-3
        inside = [k for k in range(len(column)) if low <= ladder[k] <= high]
        for k in inside:
            assert abs(noisy_table[n][m][k] - reference[n]) <= tolerance
        if n == 2 and m == 0:
            assert inside
        windows.append((n, m, noise_factor, low, high, best, len(inside)))

# ---- Printed record ----
print(f"water: O-H {BOND} A, angle {ANGLE} deg, {nbasis} basis functions")
print(f"RHF energy at zero field: {tight_energy[0] * HARTREE:.6f} eV")
print(f"lowest response eigenvalue on ladder: {lowest * HARTREE:.4f} eV")
print(f"repeat-run energy scatter, tight SCF: {rounding:.1e} eV")
print(f"model: error/formula at F0=R/100: {ratio_inside:.4f}, "
      f"at F0=R/2: {ratio_outside:.3f}")
for g in THRESHOLDS:
    edge = math.sqrt(2 * delta[g] * 4 / (RELATIVE[2] * reference[2]))
    print(f"g={g * HARTREE:.3e} eV: delta bound {delta[g]:.2e} eV, "
          f"largest error {measured[g]:.2e} eV, alpha F_low {edge:.4f} V/A")
for n in (2, 3, 4):
    print(f"{NAMES[n]}, g=1e-4 hartree, columns 0 1 2 [{UNITS[n]}]:")
    for k in range(len(noisy_table[n][0])):
        entries = " ".join(f"{noisy_table[n][m][k]:.6e}" for m in range(3)
                           if k < len(noisy_table[n][m]))
        print(f"  F={ladder[k]:.3f} V/A: {entries}")
print("alpha errors, tight SCF, F=0.4 V/A, columns 0 1 2 [e^2 A^2/eV]: "
      + " ".join(f"{e:.2e}" for e in column_errors))
print(f"alpha slope in F^2 {slope:.5e}, gamma/12 {reference[4] / 12:.5e} "
      f"{UNITS[4]}")
for label, chosen in (("tight", best_clean), ("g=1e-4", best_noisy)):
    for n in NAMES:
        estimate, value, k, m = chosen[n]
        print(f"{label} {NAMES[n]}: {value:.6e} +- {estimate:.1e} {UNITS[n]}"
              f" (F={ladder[k]:.3f} V/A, column {m})")
for n in NAMES:
    print(f"response {NAMES[n]}: {reference[n]:.6e} {UNITS[n]}; tight "
          f"Romberg in a.u.: {best_clean[n][1] / to_ev[n]:.5f}")
for n, m, factor, low, high, best, number in windows:
    print(f"{NAMES[n]} col {m}, tol {100 * RELATIVE[n]:.0f}%: N={factor:.3f},"
          f" F_low {low:.3f}, F_high {high:.3f}, F* {best:.3f} V/A,"
          f" rungs {number}")
print("checks complete")
```

It prints:

```
water: O-H 0.96 A, angle 104.5 deg, 41 basis functions
RHF energy at zero field: -2069.188007 eV
lowest response eigenvalue on ladder: 7.4019 eV
repeat-run energy scatter, tight SCF: 2.3e-12 eV
model: error/formula at F0=R/100: 0.9993, at F0=R/2: -0.211
g=2.721e-02 eV: delta bound 2.50e-05 eV, largest error 7.62e-06 eV, alpha F_low 0.4904 V/A
g=2.721e-03 eV: delta bound 2.50e-07 eV, largest error 1.00e-07 eV, alpha F_low 0.0490 V/A
g=2.721e-04 eV: delta bound 2.50e-09 eV, largest error 1.19e-09 eV, alpha F_low 0.0049 V/A
alpha, g=1e-4 hartree, columns 0 1 2 [e^2 A^2/eV]:
  F=0.025 V/A: 8.292567e-02 8.283999e-02 8.281716e-02
  F=0.050 V/A: 8.318273e-02 8.318243e-02 8.318247e-02
  F=0.100 V/A: 8.318363e-02 8.318193e-02 8.318199e-02
  F=0.200 V/A: 8.318875e-02 8.318096e-02 8.318088e-02
  F=0.400 V/A: 8.321210e-02 8.318223e-02 8.318239e-02
  F=0.800 V/A: 8.330171e-02 8.317979e-02
  F=1.600 V/A: 8.366745e-02
beta, g=1e-4 hartree, columns 0 1 2 [e^3 A^3/eV^2]:
  F=0.025 V/A: -2.603282e-03 -3.125172e-03 -3.263582e-03
  F=0.050 V/A: -1.037610e-03 -1.049023e-03 -1.052571e-03
  F=0.100 V/A: -1.003372e-03 -9.958035e-04 -9.936456e-04
  F=0.200 V/A: -1.026077e-03 -1.028172e-03 -1.028662e-03
  F=0.400 V/A: -1.019791e-03 -1.020820e-03
  F=0.800 V/A: -1.016703e-03
gamma, g=1e-4 hartree, columns 0 1 2 [e^4 A^4/eV^3]:
  F=0.025 V/A: 1.645185e+00 2.193099e+00 2.339222e+00
  F=0.050 V/A: 1.442968e-03 1.242161e-03 1.195056e-03
  F=0.100 V/A: 2.045388e-03 1.948745e-03 1.920859e-03
  F=0.200 V/A: 2.335315e-03 2.367035e-03 2.376509e-03
  F=0.400 V/A: 2.240157e-03 2.224921e-03
  F=0.800 V/A: 2.285864e-03
alpha errors, tight SCF, F=0.4 V/A, columns 0 1 2 [e^2 A^2/eV]: 2.98e-05 1.46e-07 2.86e-09
alpha slope in F^2 1.86078e-04, gamma/12 1.85795e-04 e^4 A^4/eV^3
tight mu: 4.166077e-01 +- 5.7e-11 e A (F=0.100 V/A, column 3)
tight alpha: 8.318237e-02 +- 1.4e-09 e^2 A^2/eV (F=0.100 V/A, column 3)
tight beta: -1.021832e-03 +- 1.4e-08 e^3 A^3/eV^2 (F=0.100 V/A, column 2)
tight gamma: 2.229541e-03 +- 3.1e-07 e^4 A^4/eV^3 (F=0.200 V/A, column 2)
g=1e-4 mu: 4.166076e-01 +- 1.4e-06 e A (F=0.400 V/A, column 2)
g=1e-4 alpha: 8.318239e-02 +- 1.2e-05 e^2 A^2/eV (F=0.400 V/A, column 2)
g=1e-4 beta: -1.020820e-03 +- 2.0e-05 e^3 A^3/eV^2 (F=0.400 V/A, column 1)
g=1e-4 gamma: 2.224921e-03 +- 2.7e-04 e^4 A^4/eV^3 (F=0.400 V/A, column 1)
response mu: 4.166077e-01 e A; tight Romberg in a.u.: 0.78727
response alpha: 8.318237e-02 e^2 A^2/eV; tight Romberg in a.u.: 8.08313
response beta: -1.021828e-03 e^3 A^3/eV^2; tight Romberg in a.u.: -5.10596
response gamma: 2.229542e-03 e^4 A^4/eV^3; tight Romberg in a.u.: 572.87894
alpha col 0, tol 1%: N=4.000, F_low 0.049, F_high 1.478, F* 0.269 V/A, rungs 5
alpha col 1, tol 1%: N=5.333, F_low 0.057, F_high 2.910, F* 0.697 V/A, rungs 4
beta col 0, tol 5%: N=3.000, F_low 0.309, F_high 1.736, F* 0.668 V/A, rungs 2
beta col 1, tol 5%: N=4.125, F_low 0.343, F_high 1.555, F* 0.781 V/A, rungs 1
gamma col 0, tol 10%: N=16.000, F_low 0.435, F_high 1.132, F* 0.672 V/A, rungs 1
gamma col 1, tol 10%: N=21.417, F_low 0.468, F_high 1.790, F* 0.915 V/A, rungs 0
checks complete
```
